# Oxygen capture time of precipitates in silicon, with and without growth

## The estimate

Spherical precipitates of radius $r$ and number density $N$ remove dissolved oxygen that diffuses with coefficient $D$. If capture at the surface is fast and the radius can be taken as fixed, these three quantities determine the capture rate $1/\tau$. Since $D$ is a length squared per time, dimensions require

$$
\frac1\tau=\frac{D}{r^2}\,f(Nr^3).
$$

When the precipitates are far apart, $Nr^3\ll1$, each acts as an independent sink, and doubling their number doubles the rate. Then $f$ is proportional to its argument, $f=C\,Nr^3$, and

$$
\frac1\tau=C\,DrN .
$$

The rate is proportional to the radius, not to the surface area: a larger sphere has more surface, but the concentration gradient at that surface is smaller. The steady diffusion problem solved below gives $C=4\pi$.

The algebra is in atomic units, with temperature entering as the energy $k_BT$. No $\hbar$ appears in the diffusion equations, so their form is the same in any consistent units. Numbers are in eV, angstrom and seconds.

The radius is $r=500$ Å and the density is $N=10^{-15}$ Å$^{-3}$. These do not fix a time until the temperature is chosen, because diffusion is thermally activated:

$$
D=D_0e^{-E/k_BT}.
$$

I take $T=1300$ K and the round model values $D_0=10^{15}$ Å$^2$/s and $E=2.5$ eV, which have the rough size appropriate to interstitial oxygen in silicon. With $k_BT=0.11203$ eV, the exponent is $E/k_BT=22.316$, so

$$
D=10^{15}\,e^{-22.316}=2.03\times10^5\ \text{Å}^2/\text{s},
$$

$$
\frac1\tau=4\pi(2.03\times10^5)(500)(10^{-15})
=1.28\times10^{-6}\ \text{s}^{-1}.
$$

The capture time is therefore $\tau=7.8\times10^5$ s, or about 9 days. It is the time in which the excess oxygen falls to $1/e$ of its initial value, not the time for complete removal.

The capture time depends strongly on temperature. The same formula gives $5.0\times10^6$ s (58 days) at 1200 K and $1.6\times10^5$ s (1.8 days) at 1400 K. At 1300 K, raising $E$ by 0.1 eV with $D_0$ held fixed multiplies $\tau$ by $e^{0.1/0.11203}=2.44$. Unless the diffusivity is known well, the estimate is thus good only to a factor of a few.

## Derivation at fixed radius

Let $w(\rho)$ be the local oxygen concentration, at distance $\rho$ from a precipitate's centre, minus the concentration in equilibrium with the precipitate. This equilibrium value is taken as constant, which neglects its dependence on surface curvature. Fast surface capture means $w(r)=0$. Far away, $w$ tends to the mean excess $s$.

In a steady state the same current crosses every sphere around the precipitate, so

$$
\frac{d}{d\rho}\left(\rho^2\frac{dw}{d\rho}\right)=0
\quad\Rightarrow\quad
\rho^2\frac{dw}{d\rho}=A
\quad\Rightarrow\quad
w=B-\frac A\rho .
$$

The condition far away gives $B=s$, and $w(r)=0$ then gives $A=rs$. Hence $w=s(1-r/\rho)$. Oxygen flows down its gradient, towards the centre, and the inward current is

$$
I=4\pi\rho^2D\frac{dw}{d\rho}=4\pi Drs .
$$

With $N$ such sinks per unit volume,

$$
\frac{ds}{dt}=-NI=-4\pi DrN\,s,
\qquad
s(t)=s(0)e^{-t/\tau},
\qquad
\tau=\frac1{4\pi DrN}.
$$

This argument borrows a steady profile from an infinite medium, whereas the real oxygen supply is finite and decays. To check the approximation, let the precipitates be evenly spread, and give each a spherical cell of radius $R$ with $4\pi R^3N/3=1$. In a regular array, symmetry forbids any flow across the faces of each precipitate's polyhedral cell; the sphere of equal volume approximates that cell, and no oxygen is allowed to cross its boundary.

A decaying mode has the form $w=e^{-Dk^2t}v(\rho)/\rho$. Inserting this in the radial diffusion equation gives $v''=-k^2v$, and $v(r)=0$ selects $v=\sin[k(\rho-r)]$. Zero gradient of $v/\rho$ at $R$ requires $v'(R)=v(R)/R$, or

$$
\tan[k(R-r)]=kR .
$$

Define $\epsilon=r/R$ and $x=k(R-r)$, so that $kR=x/(1-\epsilon)$. Dividing the condition by $x$ and expanding both sides for small $x$ and $\epsilon$ gives

$$
1+\frac{x^2}{3}+\frac{2x^4}{15}+\cdots
=1+\epsilon+\epsilon^2+\cdots .
$$

At leading order $x^2=3\epsilon$. Using this in the $x^4$ term gives the next order:

$$
x^2=3\epsilon+3\epsilon^2-\frac25(3\epsilon)^2
=3\epsilon-\frac35\epsilon^2+\cdots .
$$

The decay rate follows from $k=x/[R(1-\epsilon)]$:

$$
\begin{aligned}
Dk^2&=\frac{D}{R^2}\left(3\epsilon-\frac35\epsilon^2\right)(1+2\epsilon)+\cdots\\
&=\frac{3Dr}{R^3}\left(1+\frac95\epsilon+\cdots\right)
=4\pi DrN\left(1+\frac{9r}{5R}+\cdots\right).
\end{aligned}
$$

The last step uses $3/R^3=4\pi N$. The simple rate is therefore the dilute limit of the cell problem, and its leading relative correction is $9r/(5R)$. The coefficient $9/5$ belongs to the spherical cell: it is 1.76 for a simple cubic array and 1.79 for bcc or fcc, and randomly placed precipitates are not described by this cell model.

Here $R=62035$ Å and $r/R=0.00806$, so the predicted rate ratio is 1.0145. Numerical diagonalization of the diffusion operator in the cell gives 1.0147. The second mode decays 837 times faster than the slowest, which already holds a share 0.99996 of a uniform initial excess. The decay is therefore very nearly a single exponential, and the $1/e$ time in the cell is $7.72\times10^5$ s, about 1.5% below $\tau$.

## When the surface is slow

The condition $w(r)=0$ fails if oxygen attaches slowly. Let the captured flux per unit area be $\kappa w_s$, where $w_s$ is the excess at the surface and $\kappa$ is a transfer velocity. The steady profile now rises from $w_s$ to $s$, so the diffusion current is $4\pi Dr(s-w_s)$. It must equal the current captured by the surface:

$$
4\pi r^2\kappa w_s=4\pi Dr(s-w_s)
\quad\Rightarrow\quad
w_s=\frac{Ds}{D+\kappa r}.
$$

Multiplying the surface current by $N/s$ gives the capture rate

$$
\frac1{\tau_\kappa}=\frac{4\pi r^2\kappa ND}{D+\kappa r}
=\frac{4\pi DrN}{1+D/(\kappa r)} .
$$

For $D/(\kappa r)\ll1$ this is the diffusion-limited result. In the opposite limit it becomes $4\pi r^2\kappa N$, which is proportional to surface area and independent of $D$. When $D/(\kappa r)=1$ the formula halves the rate; the numerical cell calculation gives a ratio of 0.504. The estimate of 9 days assumes the first limit, and slow attachment would lengthen it.

## Growth during capture

Captured oxygen enlarges the precipitates. Let $r_0$ be the initial radius, $s_0$ the initial excess, $u=s/s_0$ the fraction remaining, and $\Omega$ the precipitate volume added per captured oxygen atom. Assume that no precipitates nucleate or dissolve, and neglect the small fraction of the crystal they occupy. Conservation of oxygen then gives

$$
\frac{4\pi N}{3}(r^3-r_0^3)=\Omega s_0(1-u),
$$

or, with $y=r/r_0$,

$$
y^3=1+g(1-u),
\qquad
g=\frac{3\Omega s_0}{4\pi Nr_0^3}.
$$

The number $g$ compares the excess oxygen available to each precipitate, $s_0/N$, with the oxygen it already contains, $4\pi r_0^3/(3\Omega)$. A fixed radius is justified throughout the capture if $g\ll1$.

The steady current can still be used if the surface moves slowly. Its speed is $dr/dt=\Omega I/(4\pi r^2)=\Omega Ds/r$, which is a fraction $\Omega s$ of the diffusion velocity $D/r$. For $\Omega s\ll1$, the rate follows the current radius. With $\tau$ evaluated at $r_0$,

$$
\frac{du}{dt}=-\frac{yu}{\tau}.
$$

From conservation, $u=(b^3-y^3)/g$ with $b^3=1+g$, and $du=-3y^2\,dy/g$. Capture starts at $u=1$, where $y=1$, so

$$
\frac t\tau=-\int_1^u\frac{du'}{u'y'}
=\int_1^y\frac{3y'\,dy'}{b^3-y'^3}.
$$

Let $Q=y^2+by+b^2$, so that $b^3-y^3=(b-y)Q$. Because $Q-(b-y)^2=3by$,

$$
\frac{3y}{b^3-y^3}
=\frac1b\left[\frac1{b-y}-\frac{b-y}{Q}\right]
=\frac1b\left[\frac1{b-y}+\frac{2y+b}{2Q}-\frac{3b}{2Q}\right].
$$

The middle term integrates to $\frac12\ln Q$, since $dQ/dy=2y+b$. For the last, $Q=(y+b/2)^2+3b^2/4$ gives an arctangent. The result is

$$
\frac t\tau=\frac1b\left[
-\ln(b-y')+\frac12\ln(y'^2+by'+b^2)
-\sqrt3\arctan\frac{2y'+b}{\sqrt3\,b}
\right]_{y'=1}^{y'=y}.
$$

The $1/e$ time is obtained by setting $y^3=1+g(1-1/e)$.

For small $g$, $1/y\simeq1-g(1-u)/3$, and the integral over $u$ gives

$$
\frac t\tau\simeq
\int_{1/e}^1\frac{du}{u}\left[1-\frac g3(1-u)\right]
=1-\frac{g}{3e}.
$$

The fixed-radius result is recovered as $g\to0$. For large $g$, substitute $y'=bz$ in the integral. Its lower limit $1/b$ tends to zero and its upper limit to $(1-1/e)^{1/3}$, so $t$ becomes a constant times $\tau/b$. Both $\tau$ and $b\simeq g^{1/3}$ vary as $1/r_0$, and the initial radius cancels: precipitates that grow many times over soon forget how large they were.

## Comparison

For the growing case I choose $s_0=5\times10^{-7}$ Å$^{-3}$. A rough volume of 45 Å$^3$ per SiO$_2$ unit, shared by two oxygen atoms, gives $\Omega=22.5$ Å$^3$. Then

$$
g=\frac{3(22.5)(5\times10^{-7})}{4\pi(10^{-15})(500)^3}=21.5,
\qquad b=(22.5)^{1/3}=2.82 .
$$

Each precipitate can thus take up about 21 times the oxygen it initially contains, and the fixed-radius condition fails. The surface motion is nevertheless slow, since $\Omega s_0=1.1\times10^{-5}$.

At the $1/e$ point $y=2.44$. In the closed form, the three terms contribute 1.57, 0.28 and $-0.39$, so

$$
\frac t\tau=\frac{1.57+0.28-0.39}{2.82}=0.52 .
$$

| Treatment at 1300 K | $1/e$ time (s) |
|---|---|
| Fixed radius, simple rate | $7.8\times10^5$ |
| Fixed radius, diffusion in the cell | $7.7\times10^5$ |
| Growing radius, closed form | $4.1\times10^5$ |
| Growing radius, full diffusion in the cell | $3.9\times10^5$ |

Growth shortens the capture time from about 9 days to 4.7 days. The radius reaches 1222 Å at the $1/e$ point and would reach 1411 Å after full capture. As $u\to0$, $y\to b$, so in the simple rate law the final decay has time constant $\tau/b$ rather than $\tau$.

The last row comes from solving the diffusion equation with a moving precipitate surface, without assuming a steady profile. Its time is 2.8% shorter than the closed form. The finite-cell correction $9r/(5R)$ has the right sign and size to account for this: it rises from 1.5% at the initial radius to 3.5% at 1222 Å. That attribution is an inference from the size of the effect, since the contributions were not separated.

The rate $4\pi DrN$ therefore describes the capture well within this dilute, evenly spaced model, provided $r$ is the current radius. The model assumes unstrained spheres. Oxide precipitates in silicon are often platelets or polyhedra, and a flattened spheroid of the same volume captures about 1.5 times faster at aspect ratio 0.1 and 3 times faster at 0.01. SiO$_2$ also occupies about 2.25 times the volume of the silicon it replaces, and the resulting strain and point defects are not included, so the times here are model values rather than predictions for a wafer. For the chosen excess, the initial radius serves only at the very start: since $y^3=1+g(1-u)$, the rate constant $4\pi DrN$ is already 10% higher once 1.5% of the excess has been captured. The inverse of the initial rate, used as a depletion time for the chosen excess, is too long by about a factor of two, which is comparable to the effect of a 0.1 eV error in the activation energy. The numerical output below gives the values in more detail.

## Computed values

```
INPUTS
precipitate radius r = 500 angstrom
precipitate density N = 1.0e-15 angstrom^-3
diffusion prefactor D0 = 1.0e+15 angstrom^2/s
activation energy E = 2.50 eV
temperature = 1300 K
initial excess s0 = 5.0e-07 angstrom^-3
volume per SiO2 unit = 45.0 angstrom^3
volume per captured O, omega = 22.5 angstrom^3
FIXED RADIUS
thermal energy kT = 0.11203 eV
E/kT = 22.316
diffusivity D = 2.0329e+05 angstrom^2/s
capture rate 4 pi D r N = 1.2773e-06 s^-1
capture time tau = 7.8289e+05 s = 9.06 days
D at 1200 K = 3.166e+04 angstrom^2/s
tau at 1200 K = 5.028e+06 s = 58.19 days
D at 1400 K = 1.001e+06 angstrom^2/s
tau at 1400 K = 1.590e+05 s = 1.84 days
factor in tau for E higher by 0.1 eV = 2.442
CHECK IN A FINITE CELL
cell radius R = 62035 angstrom
r/R = 0.00806
slowest cell rate / simple rate = 1.01472
expansion 1 + 9r/(5R) = 1.01451
second cell rate / slowest cell rate = 837
share of slowest mode at start = 0.99996
1/e time in cell, uniform start = 7.7151e+05 s
rate ratio when D/(kappa r) = 1: 0.5037
GROWING PRECIPITATES
omega s0 = 1.125e-05
growth number g = 21.486
b = (1+g)^(1/3) = 2.8225
radius ratio y at 1/e = 2.4431
radius at 1/e = 1222 angstrom
radius after full capture = 1411 angstrom
1/e time with growth / tau = 0.5175
1/e time with growth = 4.0514e+05 s = 4.69 days
1/e time, full moving-surface diffusion = 3.9365e+05 s
full diffusion time / closed form = 0.9716
```
